# Hybridisation and localisation of a Pb-centre orbital from silicon-29 hyperfine splittings

## Problem

A Pb centre is a silicon atom at the silicon/oxide interface, bonded to three silicon atoms below it and carrying one unpaired electron in a dangling orbital. When the central nucleus is silicon-29, with nuclear spin 1/2, the electron spin resonance line splits into two. The splitting is $A_\parallel$ with the magnetic field along the orbital axis and $A_\perp$ with the field across it.

The following values are rough, typical of the Pb centre and of atomic tables for silicon:

- $A_\parallel=16$ mT and $A_\perp=9$ mT, given as magnitudes.
- $A_s=160$ mT, the isotropic splitting that one full atomic 3s electron would give.
- $B_p=4.1$ mT, the dipolar parameter of one full atomic 3p electron. Its dipolar splittings are $2B_p$ along the p axis and $-B_p$ across it.

The two references have the same sign, since both are proportional to the silicon-29 nuclear moment.

1. Derive the relation between the splittings and the s and p weights of the unpaired electron on the central atom.
2. Settle the relative sign of $A_\parallel$ and $A_\perp$. Then find the s-to-p ratio and the localisation on the central atom.
3. Compare the data with a fully localised sp³ hybrid. What does each of the two results owe to the size of the splittings, and what to their ratio?
4. Decide how far the results can be trusted.

## Solution

### The orbital and the meaning of localisation

Take the $z$ axis along the dangling orbital and write

$$
\psi=c\left(\sqrt f\,\phi_s+\sqrt{1-f}\,\phi_p\right)+\text{tails on other atoms},\qquad \eta=c^2 .
$$

Here $\phi_s$ and $\phi_p$ are the normalised 3s and $3p_z$ functions of the free atom, $f$ is the s fraction of the central hybrid, and $\eta$ is the localisation. The weights sought are

$$
w_s=\eta f,\qquad w_p=\eta(1-f),
$$

so that $w_s+w_p=\eta$. If the tails overlap the hybrid, $\eta$ is still the squared coefficient, but $1-\eta$ is then not simply the weight elsewhere. This overlap is neglected, as are all contributions of the tails to the field at the central nucleus.

### The nuclear field seen by the electron

Let the nuclear moment be $\mathbf m=g_n\mu_N\mathbf I$. To treat the region near the nucleus safely, smear the moment over a small length $\epsilon$. In units of $\mu_0/4\pi$ its vector potential is

$$
\mathbf A=h(r)\,\mathbf m\times\mathbf r,\qquad h=(r^2+\epsilon^2)^{-3/2}.
$$

Since $\nabla\times(\mathbf m\times\mathbf r)=2\mathbf m$ and $\nabla h=-3\mathbf r\,(r^2+\epsilon^2)^{-5/2}$, the field is

$$
\mathbf B=2h\,\mathbf m+\nabla h\times(\mathbf m\times\mathbf r)
=\frac{2\mathbf m}{(r^2+\epsilon^2)^{3/2}}
-\frac{3\left[r^2\mathbf m-\mathbf r(\mathbf m\cdot\mathbf r)\right]}{(r^2+\epsilon^2)^{5/2}} .
$$

Over a sphere, $\mathbf r(\mathbf m\cdot\mathbf r)$ averages to $r^2\mathbf m/3$. The spherical average of the field is therefore

$$
\overline{\mathbf B}=\mathbf m\,\frac{2(r^2+\epsilon^2)-2r^2}{(r^2+\epsilon^2)^{5/2}}
=\frac{2\epsilon^2\,\mathbf m}{(r^2+\epsilon^2)^{5/2}} .
$$

It is concentrated within a distance of order $\epsilon$. Its volume integral follows from the antiderivative $r^3/[3\epsilon^2(r^2+\epsilon^2)^{3/2}]$ of $r^2/(r^2+\epsilon^2)^{5/2}$:

$$
4\pi\cdot2\epsilon^2\int_0^\infty\frac{r^2\,dr}{(r^2+\epsilon^2)^{5/2}}
=8\pi\epsilon^2\cdot\frac{1}{3\epsilon^2}=\frac{8\pi}{3}.
$$

As $\epsilon\to0$ this part samples the electron density at the nucleus and gives the contact field $(8\pi/3)|\psi(0)|^2\,\mathbf m$. What remains after the spherical average is removed tends to the dipole field $[3\hat{\mathbf r}(\mathbf m\cdot\hat{\mathbf r})-\mathbf m]/r^3$.

The electron spin moment is $-g\mu_B\mathbf S$, so its energy in this field is $+g\mu_B\mathbf S\cdot\langle\mathbf B\rangle$. Dividing by $g\mu_B$ expresses the coupling as a field, which is the unit of the data.

### Averaging over the hybrid

The central density has three parts.

- **The s density** is spherical. It has no dipolar part, because the angular average vanishes at every radius. It gives a contact term proportional to $w_s|\phi_s(0)|^2$.
- **The cross term** $\phi_s\phi_p$ is odd under $\mathbf r\to-\mathbf r$, while the field is even. Its integral vanishes.
- **The p density** is zero at the nucleus, so it has no contact term. Its angular distribution is $(3/4\pi)\cos^2\theta$, for which $\langle z^2/r^2\rangle=3/5$ and $\langle x^2/r^2\rangle=1/5$.

The p electron thus gives the dipolar factors

$$
3\cdot\tfrac35-1=\tfrac45\ \text{ (along)},\qquad
3\cdot\tfrac15-1=-\tfrac25\ \text{ (across)},
$$

each multiplied by $\langle r^{-3}\rangle$. With the prefactors restored, the references are

$$
A_s=\frac{\mu_0}{4\pi}g_n\mu_N\,\frac{8\pi}{3}|\phi_s(0)|^2,\qquad
B_p=\frac{\mu_0}{4\pi}g_n\mu_N\,\frac25\langle r^{-3}\rangle .
$$

Both are negative for silicon-29, since $g_n<0$. Reversing the sign of every coupling leaves the weights unchanged, so positive references may be used. With $|g_n|\approx1.1$ the supplied values correspond to $|\phi_s(0)|^2\approx5.1$ and $\langle r^{-3}\rangle\approx2.7$, both in bohr⁻³.

Define $a=w_sA_s$ and $b=w_pB_p$. Then

$$
A_\parallel=a+2b,\qquad A_\perp=a-b .
$$

Subtracting the equations gives $A_\parallel-A_\perp=3b$. Adding twice the second to the first gives $A_\parallel+2A_\perp=3a$. Hence

$$
w_s=\frac{A_\parallel+2A_\perp}{3A_s},\qquad
w_p=\frac{A_\parallel-A_\perp}{3B_p},\qquad
\eta=w_s+w_p,\qquad f=\frac{w_s}{\eta}.
$$

These relations were tested by integrating the smeared-dipole field numerically over hybrids built from $(1-r/2)e^{-r}$ and $ze^{-r}$, each normalised. For $(\eta,f)=(0.70,0.20)$, $(0.55,0.05)$ and $(0.90,0.25)$, the inversion returned both numbers to within $1.4\times10^{-5}$.

### Why the line separation is the hyperfine constant

Let the field $B$ lie along a principal axis with coupling $A$, and let the couplings along the other two axes be $A_1$ and $A_2$. A microwave transition flips the electron spin and keeps the nuclear projection $m_I=\pm1/2$. To first order the gap, in field units, is $B+Am_I$, and the nuclear Zeeman energy cancels. At fixed frequency the two lines are therefore $|A|$ apart.

The transverse couplings connect $|{+}{+}\rangle$ with $|{-}{-}\rangle$ through the element $(A_1-A_2)/4$, and $|{+}{-}\rangle$ with $|{-}{+}\rangle$ through $(A_1+A_2)/4$. The energy denominators are close to $B$. Each transition has one level in each pair, so to second order both gaps grow by

$$
\frac{(A_1-A_2)^2+(A_1+A_2)^2}{16B}=\frac{A_1^2+A_2^2}{8B}.
$$

Both lines move down in field together and their separation is unchanged at this order. Diagonalising the full spin Hamiltonian at 9.5 GHz, where the unsplit line lies at 339 mT, gives separations of 16.003 and 9.003 mT for couplings of 16 and 9 mT. The common shifts are $-0.060$ and $-0.124$ mT, in agreement with the formula.

### The relative sign

Spectra give magnitudes, and opposite signs are not absurd in themselves. A pure p orbital has $A_\parallel=2b$ and $A_\perp=-b$. In general $A_\perp$ is opposite in sign to the references when $w_sA_s<w_pB_p$, which means

$$
f<\frac{B_p}{A_s+B_p}=\frac{4.1}{164.1}\approx0.025 .
$$

Try $A_\parallel=16$ mT and $A_\perp=-9$ mT:

$$
a=\frac{16-18}{3}=-0.667\ \text{mT},\qquad b=\frac{16+9}{3}=8.333\ \text{mT}.
$$

The weights would be $w_s=-0.0042$ and $w_p=2.033$. A negative weight and more than two p electrons are both impossible for one unpaired electron in this model. Reversing both signs gives $w_p=-2.033$, which is also excluded. The two splittings therefore have the same sign, and it is that of the references, since otherwise both weights would be negative.

### The s-to-p ratio and the localisation

With equal signs,

$$
a=\frac{16+2\cdot9}{3}=11.33\ \text{mT},\qquad
b=\frac{16-9}{3}=2.33\ \text{mT},
$$

$$
w_s=\frac{11.33}{160}=0.071,\qquad
w_p=\frac{2.333}{4.1}=0.569 .
$$

The requested results are

$$
\frac{w_s}{w_p}=0.12\approx\frac18,\qquad
\eta=0.071+0.569=0.64 .
$$

The central hybrid is about 11 % s and 89 % p, and about 64 % of the unpaired electron is assigned to the central atom.

The isotropic part supplies 71 % of $A_\parallel$, although the hybrid is only 11 % s. The reason is the ratio of the references: a full s electron gives 160 mT, a full p electron 4.1 mT. The size of a splitting is thus a poor guide to orbital character until each part is divided by its own reference.

### Comparison with a localised sp³ hybrid

For $\eta=1$ and $f=1/4$, the contact part is $160/4=40$ mT and the dipolar part is $3\times4.1/4=3.075$ mT. Hence

$$
A_\parallel=40+6.15=46.15\ \text{mT},\qquad
A_\perp=40-3.075=36.92\ \text{mT}.
$$

Both are far above the data. Delocalisation alone cannot remove the difference, because $\eta$ cancels from the ratio

$$
\frac{A_\parallel}{A_\perp}=\frac{fA_s+2(1-f)B_p}{fA_s-(1-f)B_p}.
$$

This ratio is 1.25 for sp³ and $16/9=1.78$ for the data. For given references, the ratio of the splittings fixes the hybridisation, and their overall size then fixes the localisation.

The p-rich result also has a geometrical reading, if the central atom uses four orthogonal hybrids made from one s and three p orbitals, three of them equivalent. The s fractions must add to one, so each back-bond hybrid has $s_b=(1-f)/3=0.296$ instead of 0.25. Orthogonality of two such hybrids at angle $\alpha$ requires $s_b+(1-s_b)\cos\alpha=0$, so

$$
\cos\alpha=-\frac{s_b}{1-s_b}=-0.42 .
$$

The tetrahedral value is $-1/3$ and the planar value is $-1/2$. In this picture the back-bond hybrids are flatter than tetrahedral. The bonds need not follow them, because the orbitals of a real centre need not divide the s and p functions in this way. A dangling orbital can be mostly p even when the bonds are tetrahedral, so this angle is not a measured bond angle.

### How far the numbers can be trusted

**Rounding.** Let the four inputs $A_\parallel$, $A_\perp$, $A_s$ and $B_p$ vary by $\pm0.5$, $\pm0.5$, $\pm5$ and $\pm0.05$ mT. The localisation then runs from 55 to 73 %, the s fraction from 9.3 to 13.3 %, and the p-to-s ratio from 6.5 to 9.7. An sp³ hybrid would have a ratio of 3. The p weight is the sensitive quantity, because it rests on a small difference: a change of 1 mT in $A_\parallel-A_\perp$ alters $w_p$ by $1/(3\times4.1)=0.08$.

**The atomic table.** The references assume that the 3s and 3p functions keep their free-atom shape in the solid. As a trial, lower $B_p$ by 20 % with the other inputs fixed. The localisation rises from 64 to 78 %, while the s fraction falls from 11.1 to 9.1 %. References from different atomic calculations can differ by more than this. A nonrelativistic Hartree–Fock calculation for the free atom gives $|\phi_s(0)|^2\approx3.8$ and $\langle r^{-3}\rangle\approx2.0$ bohr⁻³, or $A_s\approx119$ mT and $B_p\approx3.1$ mT. The localisation would then be about 85 %, with the s fraction still near 11 %. A quoted localisation therefore needs its reference values beside it.

**Core polarisation.** The unpaired p electron slightly polarises the inner s shells and the electron pairs of the back bonds, which adds a contact field not contained in $w_sA_s$. Its size at the Pb centre is not calculated here. A trial value of 1 mT per full p electron, of either sign, would put $w_s$ between 0.067 and 0.074, a change of about 5 %. This trial is not an upper bound. In a planar SiH₃ radical, where the unpaired orbital has no s part at all, density-functional calculations with the PBE functional give a contact coupling of about 4.8 mT in an uncontracted double-zeta basis and 4.3 mT in a triple-zeta basis with extra tight s functions. The basis thus shifts the value by 0.4 to 0.5 mT, and the functional shifts it by more: PBE0 gives about 5.6 mT in the triple-zeta basis. In these calculations the coupling has the sign of the references, and 5 mT is a typical size, not a bound. A contact field of 5 mT per full p electron, of either sign, would put the s fraction of the Pb hybrid between about 8.5 and 13.5 %, while the localisation would change by only about 2 percentage points. This covers the contact part only. Polarisation of the 2p shell and of the bonds also changes the dipolar part $b$. For the free atom, an unrestricted Hartree–Fock calculation with s and p basis functions raises the effective $\langle r^{-3}\rangle$ from 2.04 to 2.35 bohr⁻³. In planar SiH₃ the dipolar coupling of the total spin density differs from that of the unpaired orbital alone by about $-2$ % with PBE, $+1$ % with PBE0 and $+9$ % with unrestricted Hartree–Fock. A change of 10 % in the effective p reference moves the localisation by 5 to 6 percentage points.

**Spin on the neighbours.** Suppose the remaining 36 % is shared equally by the three back-bonded atoms, at 0.235 nm and with $\cos\theta=-1/3$ from the axis. Treated as point dipoles, they add to $b$

$$
\frac{\mu_0}{4\pi}|g_n|\mu_N\,\frac{1-\eta}{R^3}\,\frac{3\cos^2\theta-1}{2}=-0.005\ \text{mT},
$$

about 0.2 % of $b$ in magnitude. Overlap densities between atoms are not included in this estimate. They can also change the contact part $a$, and that change is not estimated here.

**Orbital motion.** Spin–orbit coupling gives the electron a small orbital moment, which also produces the shift $\Delta g$ of the g factor across the axis. In the Zeeman energy $\mu_B\mathbf B\cdot(\mathbf L+g\mathbf S)$, with $\mathbf L$ in units of $\hbar$, a shift $\Delta g$ means that $\mathbf L$ acts as $\Delta g\,\mathbf S$ across the axis. The orbital coupling to the nucleus is $(\mu_0/4\pi)\,2\mu_B\,g_n\mu_N\,\mathbf L\cdot\mathbf I/r^3$. Suppose that the central atom carries the share $w_p$ of this angular momentum, with the $\langle r^{-3}\rangle$ of the 3p function. Dividing by $g\mu_B\approx2\mu_B$ then gives an addition to $A_\perp$ of $w_p\,\Delta g\,(\mu_0/4\pi)g_n\mu_N\langle r^{-3}\rangle=\tfrac52b\,\Delta g$, because $B_p$ contains the angular factor $\tfrac25$. For a rough $\Delta g=0.006$ this is 0.035 mT. Using one g factor to convert both splittings causes an error of similar size, $9\times0.006/2=0.027$ mT. Both are small beside the 0.5 mT rounding. Spin–orbit coupling also changes the spin-dipolar part of the two splittings by amounts of the same order in $\Delta g$, which are not included here.

**The real interface.** The inputs lie in the regime of the Pb centre on oxidised (111) silicon, where the orbital points along the surface normal. A real interface breaks the assumption of identical sites: strain and disorder spread the splittings and broaden the lines. By the sensitivity above, a site whose difference $A_\parallel-A_\perp$ departs by 1 mT from the mean has a p weight different by 0.08, so the result describes an average centre. On (100) silicon there is more than one kind of centre. Their axes and splittings must be separated before the formulas are applied.

The mostly-p character survives all the variations tried here. The localisation is less secure: the model assigns somewhat over half of the electron to the central atom with the supplied references, and more if the p reference is smaller.

## Calculated quantities

```
Input A_par: 16.0 mT
Input A_perp: 9.0 mT
Input atomic 3s reference A_s: 160 mT
Input atomic 3p reference B_p: 4.1 mT
Isotropic part a: 11.333 mT
Dipolar part b: 2.333 mT
s weight w_s: 0.0708
p weight w_p: 0.5691
s-to-p ratio w_s/w_p: 0.1245
p-to-s ratio w_p/w_s: 8.03
s fraction of hybrid f: 11.1 %
p fraction of hybrid 1-f: 88.9 %
Localisation eta: 64.0 %
Share of a in A_par: 70.8 %
Full sp3 hybrid, A_par: 46.15 mT
Full sp3 hybrid, A_perp: 36.92 mT
Opposite signs, a: -0.667 mT
Opposite signs, b: 8.333 mT
Opposite signs, w_s: -0.0042
Opposite signs, w_p: 2.033
Input nuclear g factor: -1.1
3s density at nucleus from A_s: 5.09 bohr^-3
3p <r^-3> from B_p: 2.73 bohr^-3
Quadrature test, largest error in eta or f: 1.4e-05
Input microwave frequency: 9.5 GHz
Line centre without hyperfine coupling: 339.0 mT
Diagonalised splitting, parallel: 16.003 mT
Diagonalised splitting, perpendicular: 9.003 mT
Common line shift, parallel: -0.060 mT
Common line shift, perpendicular: -0.124 mT
Input bond length: 0.235 nm
Neighbour-spin part of b: -0.0051 mT
Input g shift: 0.006
Orbital hyperfine term in A_perp: 0.035 mT
Orbital term, size of change in b: 0.0117 mT
Rounding half-widths: 0.5, 0.5, 5, 0.05 mT (input order)
Rounding, eta: 55 to 73 %
Rounding, f: 9.3 to 13.3 %
Rounding, p-to-s: 6.5 to 9.7
Trial core polarisation: 1.0 mT per p electron
Trial core polarisation, w_s: 0.0673 to 0.0744
Trial B_p lowered 20 %, eta: 78.2 %
Trial B_p lowered 20 %, f: 9.1 %
```
